# Why Elastic Scattering Rates Add in High-Frequency Drude Absorption

## What dimensions allow

Let carriers of density $n$, charge magnitude $e$ and mass $m$ be scattered at a rate $\Gamma(E)$ that depends on their energy $E$. In a classical treatment with instantaneous collisions the only other rate is the field frequency $\omega$; a scatterer of finite range $R$ would add the rate $v/R$. Since $ne^2/m$ times a time is a conductivity, the absorptive part must have the form

$$\mathrm{Re}\,\sigma=\frac{ne^2}{m\omega}\,\Phi\!\left[\frac{\Gamma}{\omega}\right],$$

where $\Phi$ depends on the whole function $\Gamma(E)$. Without scattering, a free carrier's velocity is a quarter cycle out of phase with the force and absorbs nothing on average, so $\Phi[0]=0$. If $\Phi$ is smooth near zero, its first term at high frequency is linear in $\Gamma$:

$$\mathrm{Re}\,\sigma\simeq\frac{ne^2}{m\omega^2}\int w(E)\,\Gamma(E)\,dE .$$

A linear expression adds over channels when $\Gamma=\sum_i\Gamma_i$.

At $\omega=0$ there is no small ratio to expand in. Dimensions require only that doubling every rate doubles the resistivity. The average $\langle\Gamma\rangle$ has this property, but so does $1/\langle1/\Gamma\rangle$, which is not additive. The Boltzmann equation supplies the weight $w$ and decides between the two.

High-frequency additivity needs one qualification. It is the coefficient of the leading $1/\omega^2$ absorption that is exactly additive. At finite frequency the absorption adds only approximately; an upper bound on the error of the leading law, valid when $\langle\Gamma^3\rangle$ is finite, is derived later.

## The response of one energy shell

Take a spherical parabolic band, $E=mv^2/2$, and a weak uniform field $\mathbf F e^{-i\omega t}$. Write the occupation as $f_0(E)+f_1e^{-i\omega t}$. The channels act independently, so their collision rates add in the kinetic equation. Elastic isotropic scattering removes an electron from its state at rate $\Gamma_i$ and returns it at random to the same energy shell. With electron charge $-e$ and $\partial f_0/\partial\mathbf k=\hbar\mathbf v f_0'$, the linearized equation is

$$-i\omega f_1-e\,\mathbf F\cdot\mathbf v\,f_0'=-\sum_i\Gamma_i\,(f_1-\bar f_1),$$

where the bar averages over directions. The driving term is odd in $\mathbf v$, hence so is $f_1$, and $\bar f_1=0$: the returning electrons carry no net velocity. Therefore

$$f_1=\frac{e\,\mathbf F\cdot\mathbf v\,f_0'}{\Gamma-i\omega},\qquad \Gamma=\sum_i\Gamma_i .$$

In a spherical band, isotropy of the scattering is a convenience. If elastic scattering has a mean deflection cosine $c(E)$, the returning electrons carry the fraction $c$ of the velocity removed. Then $\Gamma_i$ is replaced by the transport rate $\Gamma_i(1-c_i)$, and the rest of the argument is unchanged, provided each collision is short compared with the field period.

Let $g(E)\propto\sqrt E$ be the density of states including spin. The current density is $-e$ times the sum of $\mathbf v f_1$. The directional average of $v_z^2$ is $v^2/3=2E/(3m)$, so

$$\sigma=\frac{e^2}{m}\int\frac{2}{3}\,gE\,\frac{-f_0'}{\Gamma-i\omega}\,dE .$$

Because $\frac{d}{dE}\left(\frac23gE\right)=g$, integration by parts gives $\int\frac23gE(-f_0')dE=\int gf_0\,dE=n$. The boundary terms vanish. Define

$$\langle F\rangle=\frac{\int E^{3/2}(-f_0')F\,dE}{\int E^{3/2}(-f_0')\,dE}.$$

Then, for any degeneracy,

$$\sigma(\omega)=\frac{ne^2}{m}S(\omega),\qquad S(\omega)=\left\langle\frac{1}{\Gamma-i\omega}\right\rangle .$$

The rates add on every shell at every frequency. If an effective loss rate is extracted from $1/\sigma$, any failure of that rate to add must, in this spherical band, come from combining the shells.

## Separating the loss from the shape of the response

To compare static and high-frequency transport, use one quantity for both:

$$\gamma(\omega)=\frac{ne^2}{m}\,\mathrm{Re}\frac1\sigma=\mathrm{Re}\frac1S .$$

For a constant rate, $1/S=\Gamma-i\omega$ and $\gamma=\Gamma$. At zero frequency the mobility is $\mu=(e/m)\langle1/\Gamma\rangle$, so $\gamma(0)=e/(m\mu)$. Matthiessen's rule is the claim that $\gamma(0)$ adds over channels.

Now define the relative response of the shell at energy $E$,

$$h_\omega(E)=\frac{1}{S}\,\frac{1}{\Gamma(E)-i\omega},\qquad \langle h_\omega\rangle=1 .$$

It describes how the current is shared among energies. Since $\mathrm{Re}(1/S)=\mathrm{Re}\,S/|S|^2$ and $\mathrm{Re}\,S=\langle\Gamma/(\Gamma^2+\omega^2)\rangle$,

$$\gamma(\omega)=\left\langle\frac{\Gamma}{(\Gamma^2+\omega^2)|S|^2}\right\rangle=\langle\Gamma|h_\omega|^2\rangle=\sum_i\langle\Gamma_i|h_\omega|^2\rangle .$$

This identity separates two effects. For a given response $h_\omega$, the losses due to the channels add at any frequency. But $h_\omega$ itself depends on the total rate. A channel measured alone has its own $h_\omega$, which generally differs from that of the mixture. Matthiessen's rule fails through this change of shape.

## The static contribution: each channel chooses its response

At $\omega=0$, $h_0\propto1/\Gamma$: energies with little scattering carry more of the current. This choice minimizes the loss. For any real $h$ with $\langle h\rangle=1$, the Cauchy–Schwarz inequality gives

$$1=\left\langle h\sqrt\Gamma\,\frac1{\sqrt\Gamma}\right\rangle^2\le\langle\Gamma h^2\rangle\left\langle\frac1\Gamma\right\rangle .$$

Thus $\langle\Gamma h^2\rangle\ge1/\langle1/\Gamma\rangle=\gamma(0)$, with equality for $h\propto1/\Gamma$.

For two channels, let $h$ be the static response of the mixture. Then

$$\gamma_{12}(0)=\langle\Gamma_1h^2\rangle+\langle\Gamma_2h^2\rangle\ge\gamma_1(0)+\gamma_2(0),$$

because each term on the right is the least loss its channel can have. Equality requires $h$ to be optimal for both channels, so $\Gamma_1(E)$ and $\Gamma_2(E)$ must be proportional wherever the average has weight. Otherwise Matthiessen's rule gives too high a mobility.

There is a second case in which the rule holds. In a strongly degenerate gas $-f_0'$ becomes a narrow peak at the Fermi energy. If the rates vary little across that peak, one shell carries the response, $h\simeq1$, and the static rates add even when their energy dependences differ. This needs the spherical band. On ellipsoidal valleys with silicon's masses, a screened Coulomb channel relaxes the current along and across the valley axis at different rates. Mixed with an equally strong isotropic channel, it gives a static excess on a single shell, from a few tenths of a per cent for strong screening to about 5% for weak screening.

Electron–electron collisions, left out of this model, act in the same direction. In one parabolic valley they conserve total momentum, and with it the current, but share it among the shells, pushing $h$ toward 1. With a constant momentum-conserving rate $\nu$ the static loss rate becomes $1/\langle1/(\Gamma+\nu)\rangle-\nu$, which tends to the additive $\langle\Gamma\rangle$ for large $\nu$. In the example below a rough Coulomb estimate of $\nu$ leaves the 12% static excess almost unchanged at $n=10^{13}$ cm⁻³ but lowers it to about 8% at $10^{15}$ cm⁻³. In many-valley silicon these collisions also exert friction between valleys of different mass along the field, which is a loss of its own. A classical estimate with a common Coulomb logarithm puts it at about one sixth of the high-frequency loss due to an equal density of ionized donors.

## The high-frequency contribution: inertia fixes the response

For $\omega\gg\Gamma$ an electron follows many field cycles between collisions. To leading order its oscillating velocity has amplitude $eF/(m\omega)$, whatever its energy and whichever channel will scatter it. The shells respond alike, and neither channel can redistribute the current. In formulae,

$$h_\omega=\frac{(1+i\Gamma/\omega)^{-1}}{\langle(1+i\Gamma/\omega)^{-1}\rangle}=1-\frac{i(\Gamma-\langle\Gamma\rangle)}{\omega}+\dots\to1 ,$$

and therefore

$$\gamma(\omega)\to\langle\Gamma\rangle=\sum_i\langle\Gamma_i\rangle .$$

The same result follows from friction. Collisions remove momentum at the mean rate $\langle\Gamma\rangle$ from the common oscillation. The mean square velocity is $\frac12(eF/m\omega)^2$, so the power lost per volume is

$$P=nm\langle\Gamma\rangle\,\frac12\left(\frac{eF}{m\omega}\right)^2=\frac12F^2\,\frac{ne^2}{m\omega^2}\langle\Gamma\rangle .$$

Comparison with $P=\frac12F^2\,\mathrm{Re}\,\sigma$ gives the absorption law. The weight anticipated at the start is thus $w\propto E^{3/2}(-f_0')$, normalized to one.

Since $h=1$ is an allowed trial response in the static minimum, $\gamma(0)\le\langle\Gamma\rangle$. A static mobility inferred as $e/(m\langle\Gamma\rangle)$ is therefore a lower bound within this model. The bound needs the limit itself. A rate read from absorption at finite frequency as $\omega^2\,\mathrm{Re}\,S$ is smaller than $\langle\Gamma\rangle$ and can fall below $\gamma(0)$: in the example below it gives about 8970 cm²/Vs at 1 THz, above the true 8906.

## How fast additivity is reached

Let $M_p=\langle\Gamma^p\rangle$. Provided the moments used here exist, expansion of $S$ gives

$$S=\frac i\omega\left[1-\frac{iM_1}{\omega}-\frac{M_2}{\omega^2}+\frac{iM_3}{\omega^3}+\dots\right].$$

Write the bracket as $1+a$ and use $1/(1+a)=1-a+a^2-a^3+\dots$. The terms of order $\omega^{-1}$ and $\omega^{-3}$ in the inverse are $iM_1/\omega$ and $-i(M_3-2M_1M_2+M_1^3)/\omega^3$. Multiplication by $-i\omega$ makes these terms real, while the others shown become imaginary. Hence

$$\gamma(\omega)=\langle\Gamma\rangle-\frac{\langle\Gamma(\Gamma-\langle\Gamma\rangle)^2\rangle}{\omega^2}+\dots,$$

since $\langle\Gamma(\Gamma-M_1)^2\rangle=M_3-2M_1M_2+M_1^3$. The correction measures the variation of the rate with energy and vanishes for constant rates. It is cubic in the rates and does not add, and the static inequality does not carry over to finite $\omega$. For two equal channels the mixture's correction is eight times that of one channel, so its $\gamma$ lies below the sum, although the static rates add. For a rate $\propto E^{-1/2}$ in a nondegenerate gas the next moment needed, $\langle\Gamma^5\rangle$, diverges, and the remainder falls as $\omega^{-4}\ln\omega$.

The absorption has a different correction. From

$$\frac{\Gamma}{\omega^2}-\frac{\Gamma}{\Gamma^2+\omega^2}=\frac{\Gamma^3}{\omega^2(\Gamma^2+\omega^2)}$$

follows, if $\langle\Gamma^3\rangle$ is finite,

$$0\le\frac{\langle\Gamma\rangle}{\omega^2}-\mathrm{Re}\,S\le\frac{\langle\Gamma^3\rangle}{\omega^4}.$$

Even constant rates therefore give absorption that is not additive at finite $\omega$, although their $\gamma$ adds. Each channel's term $\Gamma_i/(\Gamma^2+\omega^2)$ in the mixture is no larger than $\Gamma_i/(\Gamma_i^2+\omega^2)$ alone, so the mixture absorbs no more than the sum of the separate absorptions.

The leading law itself needs a finite $\langle\Gamma\rangle$. In a nondegenerate gas, a rate that rose as $E^{-5/2}$ down to zero energy would make the integral diverge logarithmically, and the $1/\omega^2$ law would fail. For a rate $\propto E^{-3/2}$ the law holds but $\langle\Gamma^3\rangle$ diverges: the bound is empty, the relative deficit falls only as about $\omega^{-2/3}$, and it is still 29% at $\omega=8\langle\Gamma\rangle$.

## Two channels of equal static strength

Consider a one-valley model with rough parameters in the regime of lightly doped n-type silicon: $T=77$ K and $m=0.26\,m_e$. Let $x=E/kT$. The electrons are nondegenerate, so averages use the weight $x^{3/2}e^{-x}$ divided by $\Gamma_{\!f}(5/2)$, where $\Gamma_{\!f}$ is the gamma function.

Acoustic phonons, treated as elastic and with a constant squared matrix element, scatter in proportion to the density of final states: $\Gamma_a=A\sqrt x$. The other channel consists of neutral centres at an s-wave resonance. Their cross-section is $4\pi/k^2$, and density times speed times cross-section varies as $1/k$, so $\Gamma_c=B/\sqrt x$.

Each channel alone is assigned a mobility of 20000 cm²/Vs, or $\gamma(0)=3.382\times10^{11}$ s⁻¹. The required averages are $\langle x^{-1/2}\rangle=0.7523$ and $\langle x^{1/2}\rangle=1.5045$. Hence

$$A=0.7523\times3.382\times10^{11}=2.544\times10^{11}\ \mathrm{s^{-1}},$$

$$B=1.5045\times3.382\times10^{11}=5.089\times10^{11}\ \mathrm{s^{-1}},$$

and $r=B/A=2$. For the mixture, $1/\Gamma=\sqrt x/[A(x+r)]$. Polynomial division gives $x^2/(x+r)=x-r+r^2/(x+r)$, so

$$A\left\langle\frac1\Gamma\right\rangle=\frac{1-r+r^2e^rE_1(r)}{\Gamma_{\!f}(5/2)}=0.3350,\qquad E_1(r)=\int_r^\infty\frac{e^{-t}}t\,dt .$$

The last term used the substitution $t=x+r$. Scaling from the acoustic mobility,

$$\mu=20000\times\frac{0.3350}{0.7523}\simeq8906\ \mathrm{cm^2/Vs}.$$

Matthiessen's rule gives 10000 cm²/Vs. The true model mobility is 11% below that value. This is the Boltzmann result, whose small parameter $1/(kl)$, with $l$ the mean free path, is 0.02 to 0.04 for energies from $kT$ to $2kT$ and 0.09 at $kT/2$. A self-consistent T-matrix estimate, which still omits crossed diagrams, lowers this mobility by about 4%, so only its first digit or two are physically meaningful.

## Weighing the losses

In the static mixture the acoustic loss is $3.86\times10^{11}$ s⁻¹ and the centre loss $3.73\times10^{11}$ s⁻¹. Alone, each was $3.38\times10^{11}$ s⁻¹. The acoustic contribution has grown by 14% and that of the centres by 10%, although no scattering probability has changed.

The shapes explain this. Acoustic scattering alone favours current at low energy, because $h_0\propto x^{-1/2}$; the centres alone favour high energy, because $h_0\propto x^{1/2}$. Their sum $A(\sqrt x+2/\sqrt x)$ has a minimum where

$$\frac1{2\sqrt x}-\frac1{x^{3/2}}=0,\qquad x=2,$$

close to the maximum of the weight at $x=3/2$. The total rate is thus nearly flat over the energies that matter. The spread $\langle|h_0-1|^2\rangle$ is 0.178 for phonons alone, 0.104 for centres alone, and 0.006 for the mixture. The mixture has lost the easy energies that each channel had when alone.

At high frequency the loss rates are

$$\langle\Gamma_a\rangle=2.544\times10^{11}\times1.5045=3.83\times10^{11}\ \mathrm{s^{-1}},$$

$$\langle\Gamma_c\rangle=5.089\times10^{11}\times0.7523=3.83\times10^{11}\ \mathrm{s^{-1}}.$$

Their sum is $7.66\times10^{11}$ s⁻¹, while the static rate of the mixture is already $7.60\times10^{11}$ s⁻¹. In this example the approach to additivity therefore comes mainly from the single-channel rates, which rise by 13% between zero and high frequency. The mixture's rate rises by less than 1%.

The excess of the mixture's $\gamma$ over the sum of the separate values is 12% at zero frequency, 3.2% at 0.1 THz, 0.6% at 0.3 THz and 0.06% at 1 THz.

For the absorption coefficient, divide the absorbed power $\frac12F^2\mathrm{Re}\,\sigma$ by the wave intensity $\frac12\epsilon_0cn_rF^2$:

$$\alpha=\frac{\mathrm{Re}\,\sigma}{\epsilon_0cn_r}.$$

This assumes that the carriers hardly change the refractive index, here $n_r=3.4$. With $n=10^{13}$ cm⁻³ at 1 THz, phonons alone give 0.01159 cm⁻¹ and centres alone 0.01157 cm⁻¹, a sum of 0.02316 cm⁻¹. Together they give 0.02293 cm⁻¹, which is 1.0% less. The leading law gives 0.02329 cm⁻¹. It exceeds the classical result by 1.5% of its own value, within the bound of 1.6%. Here $\omega/\langle\Gamma\rangle=8.2$. The absorption is less closely additive than $\gamma$ because its correction contains the whole $\langle\Gamma^3\rangle$, not just the variation of $\Gamma$ with energy.

## The contribution of finite photon energy

For nondegenerate electrons the classical treatment also requires $\hbar\omega\ll kT$; in a strongly degenerate gas with elastic scattering the scale is the Fermi energy instead. At 1 THz the ratio is $u=\hbar\omega/kT=0.62$, so this condition is poorly met and its effect must be weighed.

Let an electron go from $\mathbf k$ at energy $E$ to $\mathbf k'$ at $E'=E+\hbar\omega$ by absorbing a photon and scattering once from a zero-range centre with amplitude $T$. If it scatters first, the photon couples to $\mathbf k'$, and the energy denominator is $E-E'=-\hbar\omega$. If it absorbs first, the photon couples to $\mathbf k$, and the denominator is $+\hbar\omega$. Absorption between two visits to the same centre vanishes by parity, since the wave is spherical at both ends. For polarization $\hat{\mathbf e}$,

$$M\propto\frac{\mathbf k\cdot\hat{\mathbf e}\,T(E')-\mathbf k'\cdot\hat{\mathbf e}\,T(E)}{\hbar\omega}.$$

Averaging $|M|^2$ over independent directions removes the cross term and leaves $k^2|T(E')|^2+k'^2|T(E)|^2$. Multiply by $g(E)g(E')$ and use $\Gamma\propto g|T|^2$, $k^2\propto E$ and $g\propto\sqrt E$. Subtracting stimulated emission gives the factor $1-e^{-u}$. Normalized to the classical limit, the mean rate becomes

$$\Gamma_u=\frac{1-e^{-u}}{u\,\Gamma_{\!f}(5/2)}\int_0^\infty e^{-x}\,\frac{x^{3/2}\Gamma(x+u)+(x+u)^{3/2}\Gamma(x)}2\,dx .$$

As $u\to0$ this returns $\langle\Gamma\rangle$. The quasi-static acoustic potential corresponds to constant $|T|^2$. The expression is linear in $\Gamma$, so additivity survives to first order in the rates, that is in the density of scatterers, although the weight has changed.

At 1 THz the acoustic rate falls by 0.7%, but the centre rate rises by 19%. Because the two classical rates are equal, the total rises by about 9%, and the leading absorption estimate moves from 0.023 to about 0.025 cm⁻¹. The 1.0% departure from additivity is also a classical number. A self-consistent T-matrix estimate, which omits crossed diagrams, gives about 0.024 cm⁻¹ for both channels together, some 5% above the classical value and about 3% below the sum of the separate absorptions. The 19% holds only at exact resonance, because it comes largely from slow electrons. A scattering length of 30 nm changes the classical centre rate by 2%, but changes this rise to 12% if the length is negative and to about 30% if it is positive and photodetachment of the bound state is counted. About one eighth of the photon-weighted centre rate comes from $x<0.14$, where $\hbar\Gamma>E$ and the picture of separate collisions fails. At 0.3 THz, $u$ is only 0.19 and the centre rate rises by about 3%. The classical $\gamma$ already adds to 0.6% there, but $\omega/\langle\Gamma\rangle$ is only 2.5 and the absorption of the mixture lies about 9% below the sum.

## Beside real silicon

The assigned phonon-limited mobility is of the rough size found in pure silicon at 77 K; equally strong resonant neutral scattering is a model choice. In one spherical valley it needs $1.9\times10^{16}$ centres per cm³. With rough anisotropic masses and resonant mixing of six valleys it needs $1.6\times10^{17}$ cm⁻³, about eight times more. Both figures assume spinless centres; a centre holding one electron and resonant only in the spin singlet has a quarter of the cross-section and needs four times the density. Such centres must remain neutral at 77 K. Ordinary shallow donors would not: uncompensated and 45 meV deep, $1.9\times10^{16}$ cm⁻³ of them release about $2\times10^{15}$ electrons per cm³ into one valley, and $1.6\times10^{17}$ cm⁻³ release about $1.7\times10^{16}$ per cm³ into six; $n=10^{13}$ cm⁻³ would need a level about 116 or 144 meV deep, respectively. Rough estimates put intervalley phonons at a few per cent of $\langle\Gamma\rangle$ (3% with two model couplings, about 6% with a standard six-phonon set) and the static transport rate of ionized donors, as numerous as the electrons, at 0.5% in Born approximation (about 0.3% beyond it). If $10^{15}$ cm⁻³ were ionized, scaling in proportion to density would raise the donor term to roughly half of $\langle\Gamma\rangle$, before the reduction from stronger screening. Screening brings that static value down to about a quarter in Born approximation, and phase shifts of the screened attractive potential bring it to about one sixth. A screened Coulomb collision lasts longer than $1/\omega$ at 1 THz, so the static transport rate is not the one that absorbs. The donor term still adds at high frequency to first order in density, but in Born approximation at 1 THz it is only about 0.14% of $\langle\Gamma\rangle$ at $10^{13}$ cm⁻³ and 13% at $10^{15}$ cm⁻³, nearly independent of screening. The Born approximation is rough here, because the Coulomb parameter $e^2/(4\pi\epsilon\hbar v)$ is about 2 at thermal speed. Exact unscreened Coulomb waves raise these values to about 0.18% and 18%, the latter close to the static value at that density. The static mobility also assumes a weak field: drift reaches a rough sound speed of 9 km/s at about 100 V/cm, and with acoustic phonons as the only energy loss the mean electron energy is already about 6% higher at 30 V/cm and more than 50% higher at 100 V/cm, whereas 0.1 V across 100 nm is $10^4$ V/cm. The linear mobility cannot be used there; even in a weak field it could not, because the mean free path in this model, 120 to 190 nm for energies from $kT$ to $2kT$, exceeds 100 nm for the electrons that carry over 90% of the current.

The numerical output below covers the worked example and only some of the rough estimates in the last two sections.

## Computed values

```
INPUTS (rough, n-Si regime)
T = 77 K; mass = 0.26 m_e
each mobility alone = 20000 cm2/Vs
carrier density = 1.0e+13 cm^-3
refractive index = 3.4; permittivity = 11.7
kT = 6.635 meV; kT/hbar = 1.008e+13 1/s
A = 2.5444e+11 1/s; B = 5.0888e+11 1/s; B/A = 2.0000
<sqrt x> = 1.5045; <1/sqrt x> = 0.7523
STATIC
A<1/G> = 0.3350
true mobility = 8906 cm2/Vs
Matthiessen mobility = 10000 cm2/Vs
true/Matthiessen = 0.8906
acoustic loss in mixture = 3.8645e+11 1/s
centre loss in mixture = 3.7309e+11 1/s
HIGH-FREQUENCY MEAN RATES
acoustic = 3.8280e+11 1/s
centres = 3.8280e+11 1/s
total = 7.6561e+11 1/s
DRUDE RATES (1e11/s): THz, ac, centre, total, total/sum
0.00  3.3823  3.3823  7.5954 1.12280
0.03  3.5238  3.4592  7.5974 1.08798
0.10  3.7242  3.6498  7.6113 1.03219
0.30  3.8109  3.7837  7.6394 1.00589
1.00  3.8264  3.8226  7.6536 1.00060
RESPONSE SPREAD <|h-1|^2>: ac, centre, total
0 THz: 0.17810 0.10447 0.00574
1 THz: 0.00039 0.00064 0.00017
ABSORPTION AT 1 THz
omega = 6.2832e+12 1/s; omega/<G> = 8.207
acoustic alone = 0.01159 1/cm
centres alone = 0.01157 1/cm
both together = 0.02293 1/cm
leading law = 0.02329 1/cm
together/sum = 0.99030
bound on relative error of leading law = 0.0156
NEGLECTED EFFECTS
photon energy/kT = 0.623
photon shift: ac -0.72 %, centre 19.09 %
acoustic phonon energy/kT = 0.380
phonon occupation shift = 1.20 %
intervalley/<G> = 3.045 %
ionized donors/<G> = 0.49 %
degeneracy n/Nc = 2.3e-05
scattering length 30 nm: centre rate -2.26 %
field where drift = sound speed = 101 V/cm
centre density, one valley = 1.94e+16 cm^-3
same, six mixed real valleys = 1.60e+17 cm^-3
```
